# Fermi's density effect from the transverse dielectric response: a program that tests the result

```python
"""
Fermi density effect in the stopping of a fast heavy charge.
Result under test: S = (Z^2 wp^2 / v^2) * N  (atomic units), where for
transverse momentum transfers below qc
    N = ln(gamma qc v / I) - beta^2/2 - delta/2,
    delta/2 = (1/wp^2) * integral_0^L eta [beta^2 - 1/eps(i eta)] d eta,
    beta^2 eps(i L) = 1  (L = 0 when beta^2 eps(0) <= 1),
and N -> ln(qc c / wp) when gamma -> infinity.
Symbols: eps = 1 + chi dielectric function, wp plasma frequency of all
electrons, I mean excitation energy, beta = v/c, gamma Lorentz factor.
All frequencies are energies in eV; momenta are given as q*c in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- constants and silicon model ----------
eV = sc.e
hbar_c = sc.hbar * sc.c / eV * 1e9            # eV nm
mc2 = sc.m_e * sc.c**2 / eV                   # eV
Mc2 = sc.m_p * sc.c**2 / eV                   # eV
alpha = sc.fine_structure
lattice = 0.543                               # nm, rough typical value
density = 8 * 14 / lattice**3                 # electrons per nm^3
wp = np.sqrt(4 * np.pi * density * alpha * hbar_c**3 / mc2)
fractions = np.array([2, 8, 4]) / 14          # K, L, valence
resonances = np.array([3700.0, 250.0, 5.0])   # eV, round model values
widths = np.array([400.0, 50.0, 4.0])         # eV, round model values
solid = (wp**2, resonances, widths)
gas = (wp**2 * 1e-16, resonances, widths)     # same atoms, far apart
stiff = (wp**2, 2 * resonances, widths)       # same density, other I

log_w, step = np.linspace(np.log(1e-4), np.log(1e10), 120001, retstep=True)
w = np.exp(log_w)


def chi(freq, medium):
    strength, res, wid = medium
    return sum(f * strength / (r**2 - freq**2 - 1j * g * freq)
               for f, r, g in zip(fractions, res, wid))


def integrate_w(values):
    """Integral over real frequency on the logarithmic grid."""
    return step * np.sum(values * w)


def beta2(gam):
    return (gam - 1) * (gam + 1) / gam**2


def loss(medium):
    x = chi(w, medium)
    return (x / (1 + x)).imag                 # Im(-1/eps)


def mean_energy(medium):
    weight = w * loss(medium) * 2 / (np.pi * medium[0])
    return np.exp(integrate_w(weight * log_w))


def field_factors(gam, medium):
    x = chi(w, medium)
    a = 1 / gam**2 - x / (1 + x)              # 1/eps - beta^2
    b = 1 / gam**2 - beta2(gam) * x           # 1 - beta^2 eps
    return a, b, x


def transverse_number(gam, medium):
    a, b, _ = field_factors(gam, medium)
    return integrate_w(w * (a * np.log(b)).imag) / (np.pi * medium[0])


def transverse_below(gam, medium, qc_energy):
    """Transverse loss from momentum transfers below qc_energy/c."""
    _, b, x = field_factors(gam, medium)
    bb = beta2(gam)
    u = bb * qc_energy**2 / w**2
    part = (np.log1p(u) - b * np.log1p(u / b)) / (bb * (1 + x))
    return bb * integrate_w(w * part.imag) / (np.pi * medium[0])


def full_number(gam, medium, qc_energy):
    """Longitudinal plus transverse loss, real-frequency definition."""
    a, b, _ = field_factors(gam, medium)
    lam2 = w**2 * b
    logs = np.log(beta2(gam) * qc_energy**2 + lam2) - np.log(lam2)
    return -integrate_w(w * (a * logs).imag) / (np.pi * medium[0])


def root_L(gam, medium):
    bg2 = gam**2 - 1
    if chi(0.0, medium).real * bg2 <= 1:
        return 0.0
    top = 1.001 * np.sqrt(bg2 * medium[0])
    return brentq(lambda e: chi(1j * e, medium).real * bg2 - 1, 0, top)


def half_delta(gam, medium):
    L = root_L(gam, medium)
    if L == 0:
        return 0.0

    def integrand(t):
        e = np.exp(t)
        x = chi(1j * e, medium).real
        return e**2 * (x / (1 + x) - 1 / gam**2)
    low = np.log(min(1e-4, L * 1e-5))
    val = quad(integrand, low, np.log(L), limit=500,
               epsabs=1e-7, epsrel=1e-10)[0]
    return val / medium[0]


# ---------- test: field of the moving charge from Maxwell (c = 1) ----------
bt, om, q, ep = 0.9, 2.0, 1.3, 3 + 0.7j
kv = np.array([om / bt, q, 0.0])
k2 = kv @ kv
matrix = (k2 - ep * om**2) * np.eye(3) - np.outer(kv, kv)
field = np.linalg.solve(matrix, 4j * np.pi * om * np.array([bt, 0, 0]))
pre = -4j * np.pi * om / bt
field_long = kv * (kv @ field) / k2
assert abs(field[0] - pre * (1/ep - bt**2) / (k2 - ep*om**2)) < 1e-10
assert abs(field_long[0] - pre / (ep * k2)) < 1e-10
trans_formula = -pre * bt**2 * q**2 / k2 / (k2 - ep * om**2)
assert abs((field - field_long)[0] - trans_formula) < 1e-10

# ---------- test: momentum integral of the transverse part ----------
for om in (3.0, 20.0, 300.0):
    for gam in (1.5, 10.0):
        ep, bb = 1 + chi(om, solid), beta2(gam)

        def q_integrand(t):
            u = np.exp(t)                     # (q v / omega)^2
            return (u**2 / ((u + 1) * (u + 1 - bb * ep))).imag
        num = quad(q_integrand, -25, 25, limit=1000, points=[-5, 0, 5])[0]
        closed = ((1/ep - bb) * np.log(1 - bb * ep)).imag / bb
        assert abs(num - closed) < 1e-6 * (1 + abs(closed))

# ---------- test: sum rule and passivity in the first quadrant ----------
sum_rule = integrate_w(w * loss(solid)) * 2 / (np.pi * wp**2)
assert abs(sum_rule - 1) < 1e-6
rng = np.random.default_rng(1)
points = 10**rng.uniform(-1, 5, 500) + 1j * 10**rng.uniform(-1, 5, 500)
assert np.all(chi(points, solid).imag > 0)

# ---------- test: real axis against imaginary axis ----------
I_solid, I_gas, I_stiff = map(mean_energy, (solid, gas, stiff))
worst = 0.0
for gam in (1.02, 1.2, 3.0, 30.0, 1e3, 1e6):
    predicted = np.log(gam) - beta2(gam) / 2 - half_delta(gam, solid)
    worst = max(worst, abs(transverse_number(gam, solid) - predicted))
assert worst < 1e-5
assert half_delta(1.02, solid) == 0 and half_delta(1.2, solid) > 0

# ---------- test: dilute gas keeps the full relativistic rise ----------
for gam in (100.0, 1e5):
    rise = np.log(gam) - beta2(gam) / 2
    assert abs(transverse_number(gam, gas) - rise) < 1e-4

# ---------- test: saturation, and I drops out of the plateau ----------
W_cut = 1e5                                   # eV
qc = np.sqrt(2 * mc2 * W_cut)                 # qc*c in eV
plateau = np.log(qc / wp)
limit_T = transverse_number(1e6, solid)
assert abs(limit_T - np.log(I_solid / wp)) < 1e-4
assert I_stiff / I_solid > 1.5
for medium in (solid, stiff):
    assert abs(full_number(1e6, medium, qc) - plateau) < 1e-4
long_number = integrate_w(w * loss(solid) * np.log1p((qc / w)**2))
long_number /= np.pi * wp**2
assert abs(long_number - np.log(qc / I_solid)) < 1e-3

# ---------- test: which momentum transfers are removed ----------
share_solid = transverse_below(1e5, solid, 0.1 * wp) \
    / transverse_number(1e5, solid)
share_gas = transverse_below(1e5, gas, 0.1 * wp) \
    / transverse_number(1e5, gas)
assert share_solid < 0.02 and share_gas > 0.5

# ---------- test: close collisions, Dirac trace and kinematics ----------
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
alphas = [np.kron(pauli[0], s) for s in pauli]
beta_matrix = np.kron(pauli[2], np.eye(2))


def projector(p):
    h = sum(pi * ai for pi, ai in zip(p, alphas)) + beta_matrix
    return (np.eye(4) + h / np.sqrt(1 + p @ p)) / 2


for gam, theta in ((1.3, 0.7), (5.0, 2.0)):
    bt = np.sqrt(beta2(gam))
    p_in = gam * bt * np.array([0, 0, -1.0])
    p_out = gam * bt * np.array([np.sin(theta), 0, -np.cos(theta)])
    spin = np.trace(projector(p_in) @ projector(p_out)).real / 2
    W = gam * (gam + bt * p_out[2]) - 1       # boosted to the laboratory
    W_max = 2 * (gam * bt)**2
    assert abs(spin - (1 - bt**2 * W / W_max)) < 1e-12
    assert abs(W - np.sum((p_out - p_in)**2) / 2) < 1e-10
    assert abs(p_out[0]**2 - 2 * W * (1 - W / W_max)) < 1e-10


def joined_total(gam, W_join):
    """Dielectric loss up to the join plus free-electron loss above it."""
    W_top = 2 * mc2 * (gam**2 - 1)
    close = quad(lambda t: 0.5 * (1 - beta2(gam) * np.exp(t) / W_top),
                 np.log(W_join), np.log(W_top))[0]
    return full_number(gam, solid, np.sqrt(2 * mc2 * W_join)) + close


def bethe_number(gam):
    return (np.log(2 * mc2 * (gam**2 - 1) / I_solid) - beta2(gam)
            - half_delta(gam, solid))


# The join must lie far below the largest energy transfer.
W_join = 1e4                                  # eV
for gam in (10.0, 1e3, 1e5):
    total = joined_total(gam, W_join)
    assert abs(total - bethe_number(gam)) < 5e-4
assert abs(total - np.log(2 * mc2 * gam / wp) + 0.5) < 1e-3

# A join at the higher cut overcounts by the spin and recoil term.
cut_term = beta2(3.0) * W_cut / (2 * 2 * mc2 * (3.0**2 - 1))
excess = joined_total(3.0, W_cut) - bethe_number(3.0)
assert abs(excess - cut_term) < 5e-4 and cut_term > 2e-3

# ---------- worked example ----------
thickness = 3e5                               # nm
unit_stop = alpha * wp**2 / hbar_c            # eV/nm at beta = 1
eps0 = 1 + chi(0.0, solid).real
beta_th = 1 / np.sqrt(eps0)
E_th = Mc2 * (1 / np.sqrt(1 - beta_th**2) - 1)
S_plateau = unit_stop * plateau
print(f"lattice constant (rough): {lattice} nm")
print(f"electron density: {density:.1f} per nm^3")
for name, f, r, g in zip(("K", "L", "valence"), fractions,
                         resonances, widths):
    print(f"{name}: fraction {f:.4f}, resonance {r:.0f} eV, width {g:.0f} eV")
print(f"plasma energy: {wp:.2f} eV")
print(f"mean excitation energy I: {I_solid:.1f} eV")
print(f"I with doubled resonances: {I_stiff:.1f} eV")
print(f"I of the dilute gas: {I_gas:.1f} eV")
print(f"static dielectric constant of model: {eps0:.2f}")
print(f"density-effect threshold: beta {beta_th:.3f}")
print(f"threshold proton energy: {E_th/1e6:.1f} MeV")
print(f"screening length c/wp: {hbar_c/wp:.2f} nm")
print(f"knock-on cut: {W_cut/1e3:.0f} keV; qc*c: {qc/1e3:.1f} keV")
print(f"ln(I/wp): {np.log(I_solid/wp):.4f}")
print(f"transverse number at gamma 1e6: {limit_T:.4f}")
print(f"longitudinal number at beta 1: {long_number:.4f}")
print(f"plateau number ln(qc c/wp): {plateau:.4f}")
print(f"largest real/imaginary axis difference: {worst:.1e}")
print(f"loss share q<0.1wp/c, gamma 1e5, solid: {share_solid:.5f}")
print(f"loss share q<0.1wp/c, gamma 1e5, gas: {share_gas:.3f}")
print(f"join energy for the total loss: {W_join/1e3:.0f} keV")
print(f"stopping unit at beta 1: {unit_stop:.5f} eV/nm")
for gam in (3.0, 10.0, 100.0, 1000.0):
    bb = beta2(gam)
    hd = half_delta(gam, solid)
    lim = np.log(np.sqrt(gam**2 - 1) * wp / I_solid) - bb / 2
    number = full_number(gam, solid, qc)
    bare = np.log(gam * np.sqrt(bb) * qc / I_solid) - bb / 2
    assert abs(number - (bare - hd)) < 5e-4
    S, S0 = unit_stop / bb * number, unit_stop / bb * bare
    print(f"gamma {gam:.0f}: proton energy {(gam-1)*Mc2/1e9:.2f} GeV, "
          f"L {root_L(gam, solid):.1f} eV")
    print(f"  delta/2 {hd:.4f}, limiting form {lim:.4f}")
    print(f"  stopping {S:.4f} eV/nm, without density effect {S0:.4f} eV/nm")
print(f"plateau stopping: {S_plateau:.4f} eV/nm = {S_plateau*10:.3f} MeV/cm")
print(f"plateau loss in 300 um: {S_plateau*thickness/1e3:.1f} keV")

# ---------- size of neglected effects ----------
print("neglected effects (numbers compare with the plateau number):")
for gam in (100.0, 1000.0):
    recoil = 0.5 * np.log(1 + 2 * gam * mc2 / Mc2 + (mc2 / Mc2)**2)
    print(f"  proton recoil, total loss only, gamma {gam:.0f}: {recoil:.3f}")
print(f"  spin/recoil term at the cut, gamma 3: {cut_term:.4f}")
print(f"  cut changed by factor 2: {0.5*np.log(2):.3f}")
K_edge = 1840.0                               # eV, rough typical value
print(f"  shell correction, K shell only, rough scale from binding energy: {fractions[0]*2*K_edge/mc2:.4f}")
gap = 1.1                                     # eV, rough typical value
print(f"  light below the gap: {gap**2/2*(1-1/eps0)/wp**2:.5f}")
print(f"  Bloch correction for a proton: {1.202*alpha**2:.1e}")
rms = np.sqrt(0.5 * unit_stop * W_cut * thickness)
print(f"  rms loss fluctuation below the cut: {rms/1e3:.1f} keV")
print(f"  formation length at frequency gamma*wp, gamma 1000: {1000*hbar_c/wp/1e3:.2f} um")
expansion = 3 * 2.6e-6 * 60                   # rough coefficient, 60 K
print(f"  relative density change for 60 K: {expansion:.1e}")
print("every check passed")
```

It prints:

```
lattice constant (rough): 0.543 nm
electron density: 699.5 per nm^3
K: fraction 0.1429, resonance 3700 eV, width 400 eV
L: fraction 0.5714, resonance 250 eV, width 50 eV
valence: fraction 0.2857, resonance 5 eV, width 4 eV
plasma energy: 31.06 eV
mean excitation energy I: 200.7 eV
I with doubled resonances: 319.9 eV
I of the dilute gas: 152.8 eV
static dielectric constant of model: 12.03
density-effect threshold: beta 0.288
threshold proton energy: 41.6 MeV
screening length c/wp: 6.35 nm
knock-on cut: 100 keV; qc*c: 319.7 keV
ln(I/wp): 1.8659
transverse number at gamma 1e6: 1.8659
longitudinal number at beta 1: 7.3736
plateau number ln(qc c/wp): 9.2393
largest real/imaginary axis difference: 7.4e-08
loss share q<0.1wp/c, gamma 1e5, solid: 0.00031
loss share q<0.1wp/c, gamma 1e5, gas: 0.643
join energy for the total loss: 10 keV
stopping unit at beta 1: 0.03567 eV/nm
gamma 3: proton energy 1.88 GeV, L 46.4 eV
  delta/2 0.1550, limiting form -1.2706
  stopping 0.3136 eV/nm, without density effect 0.3198 eV/nm
gamma 10: proton energy 8.44 GeV, L 220.3 eV
  delta/2 0.5748, limiting form -0.0634
  stopping 0.3099 eV/nm, without density effect 0.3306 eV/nm
gamma 100: proton energy 92.89 GeV, L 2939.2 eV
  delta/2 2.3266, limiting form 2.2393
  stopping 0.3265 eV/nm, without density effect 0.4095 eV/nm
gamma 1000: proton energy 937.33 GeV, L 30983.3 eV
  delta/2 4.5456, limiting form 4.5418
  stopping 0.3294 eV/nm, without density effect 0.4916 eV/nm
plateau stopping: 0.3296 eV/nm = 3.296 MeV/cm
plateau loss in 300 um: 98.9 keV
neglected effects (numbers compare with the plateau number):
  proton recoil, total loss only, gamma 100: 0.052
  proton recoil, total loss only, gamma 1000: 0.368
  spin/recoil term at the cut, gamma 3: 0.0054
  cut changed by factor 2: 0.347
  shell correction, K shell only, rough scale from binding energy: 0.0010
  light below the gap: 0.00058
  Bloch correction for a proton: 6.4e-05
  rms loss fluctuation below the cut: 23.1 keV
  formation length at frequency gamma*wp, gamma 1000: 6.35 um
  relative density change for 60 K: 4.7e-04
every check passed
```
